# Embedding self-energy in a non-orthogonal basis, for a vacancy in a carbon nanotube

I want the Green's function of a finite region $C$ that is joined to infinite leads, without inverting an infinite matrix. The basis orbitals overlap, so I keep the overlap matrix in every block.

## Premises and conventions

1. The basis consists of localised orbitals. The Hamiltonian matrix $H$ and the overlap matrix $S$ are Hermitian and bounded, and $S\ge\sigma>0$ for some number $\sigma$.
2. The orbitals are divided into a finite central set $C$ and leads $a=L,R,\dots$ Different leads have no direct matrix elements: $H_{ab}=0$ and $S_{ab}=0$ for $a\neq b$.
3. The energy argument is $z=E+i\eta$ with $\eta>0$. Retarded quantities at real energy are the limits $\eta\to0^+$, where these exist.
4. I write
$$K(z)=zS-H,\qquad K(z)\,G(z)=1 .$$

The blocks of $K$ are $K_C=zS_C-H_C$, $K_a=zS_a-H_a$, $K_{Ca}=zS_{Ca}-H_{Ca}$ and $K_{aC}=zS_{aC}-H_{aC}$. By premise 2, $K_{ab}=0$ for different leads.

**The inverses exist.** For any vector $v$,
$$\operatorname{Im}\,(v^\dagger K v)=\eta\,v^\dagger S v\ \ge\ \eta\sigma\,\|v\|^2 .$$
Hence $\|Kv\|\ge\eta\sigma\|v\|$. The same bound holds for $K^\dagger$, for which the imaginary part changes sign. So $K$ is injective, its range is closed, and its range is dense, which makes it invertible. Taking $v$ supported on one lead gives the same bound for $K_a$. The isolated lead therefore has the Green's function
$$g_a(z)=K_a^{-1}=(zS_a-H_a)^{-1}.$$

## Eliminating the leads

I take the columns of $KG=1$ that belong to $C$. The rows in lead $a$ and the rows in $C$ read
$$K_aG_{aC}+K_{aC}G_C=0, \qquad K_CG_C+\sum_a K_{Ca}G_{aC}=1 .$$
No other lead appears in the first equation, because $K_{ab}=0$. Multiplying it from the left by $g_a$ gives
$$G_{aC}=-g_aK_{aC}G_C .$$
I insert this into the second equation:
$$\Big(K_C-\sum_aK_{Ca}\,g_a\,K_{aC}\Big)G_C=1 .$$

The bracket is a finite square matrix with a right inverse, so it is invertible and
$$\boxed{\,G_C=\Big[zS_C-H_C-\sum_a\Sigma_a(z)\Big]^{-1}\,}$$
$$\boxed{\,\Sigma_a(z)=(zS_{Ca}-H_{Ca})\,g_a(z)\,(zS_{aC}-H_{aC})\,}$$

The sign can be followed through the steps: elimination gives one minus sign, and I define $\Sigma_a$ so that this minus stands in front of it. Nothing was expanded in the coupling.

If two leads did have a direct matrix element, I would treat their union as one lead. The same steps would then hold with the inverse of the union's full block in place of the separate $g_a$.

## What the formula says

**Boundary orbitals.** An element of the self-energy is
$$(\Sigma_a)_{ij}=\sum_{\mu\nu\in a}(K_{Ca})_{i\mu}\,(g_a)_{\mu\nu}\,(K_{aC})_{\nu j}.$$
It vanishes unless both $i$ and $j$ have a nonzero element of $K$ with the lead. In a non-orthogonal basis, the boundary thus consists of orbitals that are connected to the lead through $H$ or through $S$. Likewise, the formula needs $g_a$ just on the lead orbitals that are connected to $C$.

**Orthogonal limit.** With $S=1$ we have $S_{Ca}=0$. Setting $V_a=H_{Ca}$, the two minus signs of the couplings cancel and
$$\Sigma_a=V_a\,g_a\,V_a^\dagger .$$

**Same $z$ on both sides.** Since $K_{Ca}(z)^\dagger=z^*S_{aC}-H_{aC}$, the right-hand factor $K_{aC}(z)$ is not the adjoint of the left-hand one when $\eta>0$ and $S_{aC}\ne0$. What holds is
$$\Sigma_a(z)^\dagger=\Sigma_a(z^*).$$

**Shift of the energy zero.** Moving the zero of energy by $u$ means $H\to H+uS$ and $z\to z+u$. Every block of $K$ is unchanged, and so is $\Sigma_a$. The element $H_{Ca}$ by itself changes by $uS_{Ca}$, so $H_{Ca}$ alone cannot serve as the coupling between overlapping orbitals.

**Sign of the broadening.** From $g_a-g_a^\dagger=g_a(K_a^\dagger-K_a)g_a^\dagger$ I get
$$i(g_a-g_a^\dagger)=2\eta\,g_aS_ag_a^\dagger\ \ge 0 .$$
Where $g_a$ on the connected lead orbitals has a limit for $\eta\to0^+$, the two couplings become adjoints of each other and
$$\Gamma_a=i(\Sigma_a-\Sigma_a^\dagger)=K_{Ca}\,i(g_a-g_a^\dagger)\,K_{Ca}^\dagger\ \ge 0 .$$

## Local density with overlap

For a finite closed system with real matrices, let $Hc_m=E_mSc_m$ with real $c_m$ and $c_m^TSc_{m'}=\delta_{mm'}$. Then $G=\sum_m c_mc_m^T/(z-E_m)$, and
$$D_i(E)=-\frac1\pi\operatorname{Im}\,[G(z)S]_{ii}=\sum_m (c_m)_i\,(Sc_m)_i\;\frac{\eta/\pi}{(E-E_m)^2+\eta^2}.$$
The weights $(c_m)_i(Sc_m)_i$ sum to 1 over $i$. So $D_i$ is the overlap-weighted (Mulliken) density on orbital $i$, smoothed by a Lorentzian of half-width $\eta$. For the open system, I define $D_i$ by the first expression.

The product $GS$ also reaches into the leads:
$$[GS]_{CC}=G_CS_C+\sum_aG_{Ca}S_{aC},\qquad G_{Ca}=-G_CK_{Ca}g_a .$$
The second relation follows from $GK=1$ in the same way as $G_{aC}$ did from $KG=1$. For an orbital $i$ in $C$ that has no overlap with any lead, the lead terms vanish and $D_i$ follows from $G_CS_C$.

## Model tube with one vacancy

I take a zigzag tube with $n=7$ atoms per ring and one orbital per atom. The on-site energy is the zero of energy. Nearest neighbours have the assumed Hamiltonian element $t=$ −3 eV and the assumed overlap $s=$ 0.1. The vacancy is one missing orbital, and all other matrix elements stay as they were. The numbers below belong to this model.

With the adjacency matrix $A$ of the atoms,
$$S=1+sA,\qquad H=tA,\qquad K=z-\tau A,\qquad \tau(z)=t-zs .$$
No atom has more than three neighbours, so the spectrum of $A$ lies between $-3$ and 3. Since $|s|<1/3$, $S$ is positive definite as required.

**Geometry.** Successive rings are joined alternately by zigzag bonds and by axial bonds. An axial bond joins atom $j$ to atom $j$ of the next ring. The zigzag bonds are described by the matrix $M$, which joins atom $j$ of one ring to atoms $j$ and $j+1$ of the other, counted modulo $n$. The region $C$ has four rings:

- rings 1 and 2 are joined by zigzag bonds, 2 and 3 by axial bonds, 3 and 4 by zigzag bonds;
- ring 1 meets the left lead and ring 4 the right lead, both through axial bonds;
- the missing atom belongs to ring 2, so $C$ holds $4n-1$ orbitals.

**Lead surface.** Angular modes $e^{i\theta_q j}$ with $\theta_q=2\pi q/n$ and $q=0,\dots,n-1$ diagonalise the ring structure. In mode $q$ a zigzag link has the strength $c_q=2\cos(\pi q/n)$, up to a phase that I absorb into the ring amplitudes. For $n=7$ no $c_q$ is zero.

Let $x_1,x_2,\dots$ be the response on the rings of the isolated lead to a unit source on its surface ring. From $K_ag_a=1$,
$$zx_1-\tau c_qx_2=1,\qquad zx_2=\tau(c_qx_1+x_3),\qquad zx_3=\tau(x_2+c_qx_4),\ \dots$$
With an auxiliary $x_0=1/\tau$, the first equation becomes $zx_1=\tau(x_0+c_qx_2)$, which has the form of the later ones. I look for solutions $x_{m+2}=\lambda_qx_m$. The equations for $x_1$ and $x_2$ give
$$zx_1=\tau(1+c_q\lambda_q)x_0,\qquad z\lambda_qx_0=\tau(c_q+\lambda_q)x_1 ,$$
and eliminating $x_1/x_0$ gives
$$\frac{z^2}{\tau^2}=1+c_q^2+c_q\Big(\lambda_q+\frac1{\lambda_q}\Big).$$

The two roots have product 1. If $|\lambda_q|=1$, the right-hand side would be $|1+c_q\lambda_q|^2$, so $z=\pm\tau r$ with $r=|1+c_q\lambda_q|\le3$. This means $z(1\pm sr)=\pm tr$ and hence real $z$, which $\eta>0$ excludes. So one root lies inside the unit circle. The response of the lead is square-summable, and this selects $|\lambda_q|<1$. The surface element is $x_1$:
$$g_q=\frac{1+c_q\lambda_q}{z}.$$

Back in real space,
$$g_{jj'}=\frac1n\sum_{q=0}^{n-1}g_q\cos\frac{2\pi q(j-j')}{n},$$
where the sine terms cancel because $g_q=g_{n-q}$. Both leads have this surface block, since $MM^T=M^TM$.

**Self-energies.** Each axial bond to a lead contributes $K_{Ca}=-\tau$, so
$$(\Sigma_L)_{jj'}=\tau^2g_{jj'}\ \text{on ring 1},\qquad(\Sigma_R)_{jj'}=\tau^2g_{jj'}\ \text{on ring 4},$$
and all elements that involve rings 2 and 3 are zero.

## Numerical illustration

I evaluate at $E=$ 1 eV with $\eta=$ 0.2 eV. The effective coupling $\tau$ has the real part −3.10 eV and the imaginary part −0.0200 eV. The diagonal element of each self-energy on its boundary ring has the real part 1.41 eV and the imaginary part −0.992 eV.

The chosen orbital is the atom of ring 3 that has lost its axial neighbour. It has no overlap with either lead, so $D_i=-\operatorname{Im}[G_CS_C]_{ii}/\pi$. I invert the matrix of $C$ with the vacancy, and for comparison the matrix with the atom restored.

| Case | $D_i$ in eV$^{-1}$ |
|---|---|
| complete tube | 0.0227 |
| tube with vacancy | 0.0732 |
| tube with vacancy, $\tau^2$ replaced by $t^2$ in both $\Sigma_a$ | 0.0694 |

The ratio of the density with the vacancy to that of the complete tube is 3.22. The last row leaves the overlap out of the lead couplings while keeping it everywhere else. The relative change of the vacancy result is −5.2 percent.

## Check by a route without leads

The infinite complete tube can also be solved with Bloch waves. I take two axially joined rings as the cell. For mode $q$ and phase $k$ per cell, after a shift of $k$, the matrix is
$$K_q(k)=\begin{pmatrix}z&-\tau f\\-\tau f^*&z\end{pmatrix},\qquad f=1+c_qe^{ik}.$$
Its inverse gives the diagonal element $G_0$ and the element $G_x$ between axial neighbours:
$$G_0=\frac1n\sum_q\int_0^\pi\frac{dk}{\pi}\,\frac{z}{z^2-\tau^2|f|^2},\qquad
G_x=\frac1n\sum_q\int_0^\pi\frac{dk}{\pi}\,\frac{\tau(1+c_q\cos k)}{z^2-\tau^2|f|^2}.$$

Next I remove orbital $v$. Let $r$ denote all the other orbitals. From $KG=1$,
$$K_rG_r+K_{rv}G_{vr}=1,\qquad K_rG_{rv}+K_{rv}G_{vv}=0 .$$
The second equation gives $K_{rv}=-K_rG_{rv}/G_{vv}$, and the first then gives
$$K_r^{-1}=G_r-\frac{G_{rv}G_{vr}}{G_{vv}} .$$
On the axial neighbour of the vacancy this is
$$G_{ii}=G_0-\frac{G_x^2}{G_0}.$$

The overlap product needs no further element. The diagonal of $GK=1$ reads $zG_{ii}-\tau(GA)_{ii}=1$, so
$$(GS)_{ii}=G_{ii}+s\,\frac{zG_{ii}-1}{\tau}=\frac{tG_{ii}-s}{\tau}.$$

The Bloch integrals give $D_i=$ 0.0732 eV$^{-1}$ for the tube with the vacancy, in agreement with the embedded inversion of the four-ring region.